Optimal Ramsey time of a singlet–triplet qubit tracking its gradient

A longer free evolution turns a given change of frequency into a larger change of phase, but dephasing lowers the contrast with which that phase is read. An upper bound on the information about the frequency, and the time at which this bound peaks, can be found in closed form for a model with two levels, one Gaussian random variable and a readout with two outcomes.

The two-level model

Two electrons occupy a double quantum dot, one in each dot. The exchange coupling is zero during free evolution, both dots have the same g factor, and their magnetic fields B_L and B_R point along z. With Pauli operators Z_L and Z_R for the two spins, the Hamiltonian is (gμ_B/2)(B_L Z_L + B_R Z_R). It conserves the total spin projection, so the singlet |S⟩ = (|↑↓⟩ − |↓↑⟩)/√2 and the triplet |T₀⟩ = (|↑↓⟩ + |↓↑⟩)/√2 span a closed subspace, in which

H = (ħΩ/2)(|S⟩⟨T₀| + |T₀⟩⟨S|),   Ω = γ(B_L − B_R),   γ = gμ_B/ħ.   (1)

We call the field difference the gradient; Ω is an angular frequency. One shot prepares |S⟩, waits for a time t and measures whether the state is a singlet. Since |S⟩ is an equal superposition of the eigenstates |↑↓⟩ and |↓↑⟩, this is a Ramsey experiment. The state evolves into cos(Ωt/2)|S⟩ − i sin(Ωt/2)|T₀⟩, with singlet probability (1 + cos Ωt)/2.

Write Ω = ω + δ. The part ω > 0 is constant over a block of N shots and is the quantity to be estimated. The noise δ is constant within a shot and is drawn independently for each shot from a Gaussian distribution of zero mean and standard deviation σ = γσ_B, where σ_B is the rms fluctuation of the gradient. Averaging over δ gives

⟨cos Ωt⟩ = exp(−σ²t²/2) cos ωt.

Finally, let the detector report the wrong outcome with probability ε < 1/2, the same for both states. A singlet probability P then becomes ε + (1 − 2ε)P, and the probability of recording a singlet is

p = ½[1 + V(t) cos ωt],   V(t) = V₀ exp[−(t/T₂*)²],   (2)

with V₀ = 1 − 2ε and T₂* = √2/σ. Both ε and σ are taken as known.

Information in one shot

The Fisher information about ω of a measurement with outcome probabilities p and 1 − p is

F = (∂p/∂ω)²/p + (∂p/∂ω)²/(1 − p),

where the derivative is taken at fixed t. By the Cramér–Rao inequality, a locally unbiased estimate from N independent shots has a variance of at least 1/(NF). Inserting (2) gives

F = V²t² sin²ωt / (1 − V² cos²ωt).   (3)

Subtracting this from V²t² leaves

V²t² − F = V²t² (1 − V²) cos²ωt / (1 − V² cos²ωt).   (4)

For t > 0 we have 0 < V < 1, so the right side is non-negative and vanishes where cos ωt = 0. These are the quadrature points, at the times

t_k = (k + ½)π/ω,   k = 0, 1, 2, …

There p = ½, and F touches its upper envelope

F_q(t) = V₀² t² exp[−2(t/T₂*)²].   (5)

Two budgets, two optimal times

We maximise the envelope F_q, which bounds F at every waiting time and equals it at quadrature. The optimal times below are those of this bound.

If the number of shots is fixed, the total information is at most NF_q. The logarithmic derivative of F_q, 2/t − 4t/(T₂*)², falls monotonically and passes through zero at

t_shot = T₂*/√2 = 1/σ,   F_q(t_shot) = V₀²(T₂*)²/(2e) = V₀²/(eσ²).   (6)

A direct reading of the Gaussian variable Ω would carry the information ⟨(δ/σ²)²⟩ = 1/σ². The binary shot therefore retains at most the fraction V₀²/e of it.

If the total free-evolution time τ = Nt is fixed, the total information is at most τF_q/t. The logarithmic derivative of F_q/t is 1/t − 4t/(T₂*)², which vanishes at

t_rate = T₂*/2,   F_q(t_rate)/t_rate = V₀²T₂*/(2√e).   (7)

At this time the envelope has √e/2 = 0.824 of its peak value (6), but √2 times as many shots fit into τ.

A dead time t_d per shot, for preparation and readout, connects the two results. The information per unit elapsed time is at most F_q/(t + t_d). With x = t/T₂* and d = t_d/T₂*, this bound is stationary where 2/x − 4x − 1/(x + d) = 0, that is, where

d = x(4x² − 1) / [2(1 − 2x²)].   (8)

For positive x the right side is non-negative on the interval ½ ≤ x < 1/√2, where it rises monotonically from zero to infinity. Each d thus has one stationary point, and it is a maximum because the rate vanishes at both short and long times. The optimum moves from T₂*/2 at zero dead time towards T₂*/√2 as the dead time grows.

An estimator that reaches the bound

To track the gradient, take the estimate ω₀ from the preceding block and set t = (k + ½)π/ω₀. If m of the N new shots are recorded as singlets, update the estimate to

ω_est = ω₀ − (−1)ᵏ (2m/N − 1)/(Vt).

Let θ = (ω − ω₀)t, so that cos ωt = −(−1)ᵏ sin θ. The count m is binomial, with mean Np and variance Np(1 − p). Hence

⟨ω_est⟩ = ω₀ + (sin θ)/t,   Var ω_est = (1 − V² sin²θ)/(NV²t²).   (9)

At ω = ω₀ the mean equals ω and has unit slope with respect to ω, and the variance equals 1/(NF_q). The Cramér–Rao bound is reached there for any N. The mean is monotonic in ω for |θ| < π/2, which sets the window within which a change of gradient between blocks is identified without ambiguity.

Numbers

Assume the model parameters g = 2, a mean gradient of 200 µT, σ_B = 8 µT, ε = 0.05 and t_d = 5 µs. They give ω/2π = 5.60 MHz, T₂* = 1.005 µs and V₀ = 0.90.

The envelope peaks at t_shot = 0.711 µs, with the value 0.1505 µs². The bound F_q/t on the information per unit free-evolution time peaks at t_rate = 0.503 µs, with the value 0.2469 µs. With the dead time included, (8) puts the peak of F_q/(t + t_d) at 0.689 µs. The quadrature times are spaced by π/ω = 89.3 ns, and those near the optima are as follows.

k | t_k (µs) | V | F (µs²) | F/t (µs) | F/(t + t_d) (µs)
4 | 0.402 | 0.767 | 0.09502 | 0.2364 | 0.0176
5 | 0.491 | 0.709 | 0.1212 | 0.2468 | 0.0221
6 | 0.581 | 0.645 | 0.1401 | 0.2413 | 0.0251
7 | 0.670 | 0.577 | 0.1495 | 0.2232 | 0.0264
8 | 0.759 | 0.509 | 0.1491 | 0.1965 | 0.0259

The best quadrature point is k = 7 per shot and k = 5 per unit free-evolution time. Since F ≤ F_q, no waiting time, on or off quadrature, improves on these two choices by more than 0.68 % and 0.051 %, respectively. Counting the dead time returns the best choice to k = 7.

A block of N = 100 shots at k = 7 lasts 0.567 ms. At ω = ω₀ it determines the model's gradient with a standard deviation 1/(γ√(NF)) = 1.47 µT, within a window of ±13.3 µT. This standard deviation is 1.003 times the limit σ_B√e/(V₀√N) that follows from (6).

Comparison with the general statement

Consider any qubit whose independent shots follow the fringe p = ½[1 + V(t) cos(ωt + φ)], with V independent of ω and with an adjustable analysis phase φ. Equations (3) and (4) hold with ωt replaced by ωt + φ, and φ can be chosen to give quadrature at every t. For a Gaussian contrast the information per shot is then (5) at all times, and the optima are T₂*/√2 per shot and T₂*/2 per unit free-evolution time, whatever the value of V₀.

The two-level model supplies the two constants, V₀ = 1 − 2ε and T₂* = √2/(γσ_B), and has φ = 0. It therefore meets the general curve at the discrete times t_k. It attains the peak (6) when ω/σ = (k + ½)π, and the peak (7) when ω/σ = √2 (k + ½)π.

The numerical factors in the optimal times come from the shape of the decay. For a contrast V₀ exp[−(t/T)ⁿ] with n > 0, the derivative of ln F_q with respect to ln t is 2 − 2n(t/T)ⁿ. Setting it equal to 0 for a fixed number of shots, and to 1 for a fixed free-evolution time, gives

t_shot = T n^(−1/n),   t_rate = T (2n)^(−1/n).

Gaussian noise that is frozen within each shot gives n = 2 and T = T₂*, for which these are T₂*/√2 and T₂*/2.